# Why silicon is most resistive when slightly p-type: a numerical check

```python
# Result under test: at fixed temperature the resistivity of silicon is largest
# at the net ionized acceptor density
#     D* = n_i (sqrt(b) - 1/sqrt(b)),   b = mu_n/mu_p,
# where rho_max = 1/(2 q n_i sqrt(mu_n mu_p)).
# n_i: intrinsic density; mu_n, mu_p: electron and hole mobilities;
# q: elementary charge. Lengths in cm, energies in eV, zero at valence band top.
# The independent road: Fermi-Dirac integrals, dopant occupation, neutrality
# solved for the Fermi level, and a numerical search for the best doping.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import roots_genlaguerre

q = const.e
k_ev = const.k / const.e
T = 300.0
kT = k_ev * T

# Rough typical values for silicon at 300 K
ni = 1.0e10
mu_n, mu_p = 1400.0, 450.0
Nc = Nv = 3.0e19
gap = kT * np.log(Nc * Nv / ni**2)     # gap consistent with ni, Nc, Nv
dopant_depth = 0.045                   # boron and phosphorus, rough
midgap = gap / 2

# ---------- closed formulas ----------
b = mu_n / mu_p
D_opt = ni * (np.sqrt(b) - 1 / np.sqrt(b))
p_opt, n_opt = ni * np.sqrt(b), ni / np.sqrt(b)
rho_max = 1 / (2 * q * ni * np.sqrt(mu_n * mu_p))
rho_intrinsic = 1 / (q * ni * (mu_n + mu_p))
gain = (b + 1) / (2 * np.sqrt(b))
window_edge = ni * (b - 1 / b)
level_shift = 0.5 * kT * np.log(b)

# ---------- full statistical model ----------
nodes, weights = roots_genlaguerre(20, 0.5)
exp_nodes = np.exp(-nodes)


def band_density(N_band, eta):
    """Fermi-Dirac filling of a parabolic band, eta = (E_F - edge)/kT."""
    integral = np.sum(weights / (np.exp(-eta) + exp_nodes))
    return N_band * 2 / np.sqrt(np.pi) * integral


def carriers(EF):
    return band_density(Nc, (EF - gap) / kT), band_density(Nv, -EF / kT)


def boron_ionized(EF):
    return 1 / (1 + 4 * np.exp((dopant_depth - EF) / kT))


def phosphorus_ionized(EF):
    return 1 / (1 + 2 * np.exp((EF - gap + dopant_depth) / kT))


def fermi_level(doping, traps=0.0):
    """doping > 0: boron density; doping < 0: minus the phosphorus density.
    traps: density of acceptor-like midgap levels, degeneracy factor 1."""
    def charge(EF):
        n, p = carriers(EF)
        ionized = boron_ionized(EF) if doping > 0 else phosphorus_ionized(EF)
        trapped = traps / (1 + np.exp((midgap - EF) / kT))
        return (p - n - doping * ionized - trapped) / ni
    return brentq(charge, 0.2, gap - 0.2, xtol=1e-16, rtol=1e-15)


def resistivity(doping, mobilities=(mu_n, mu_p), traps=0.0):
    n, p = carriers(fermi_level(doping, traps))
    return 1 / (q * (n * mobilities[0] + p * mobilities[1]))


def best_doping(rho_of_doping):
    found = minimize_scalar(lambda y: rho_intrinsic / rho_of_doping(y * ni),
                            bounds=(-5, 5), method="bounded",
                            options={"xatol": 1e-9})
    return found.x * ni


# Location and height of the maximum
D_num = best_doping(resistivity)
rho_num = resistivity(D_num)
EF_num = fermi_level(D_num)
n_num, p_num = carriers(EF_num)
assert abs(D_num / D_opt - 1) < 1e-5
assert abs(rho_num / rho_max - 1) < 1e-7
assert abs(p_num / p_opt - 1) < 1e-5 and abs(n_num / n_opt - 1) < 1e-5
assert p_num > n_num

# Each carrier type carries half the current there
electron_share = n_num * mu_n / (n_num * mu_n + p_num * mu_p)
assert abs(electron_share - 0.5) < 1e-5

# Fermi level shift from its intrinsic position
shift_num = fermi_level(0.0) - EF_num
assert abs(shift_num - level_shift) < 1e-6

# Only one peak over a wide range of donor and acceptor doping
scan = ni * np.sinh(np.linspace(-7, 7, 281))
rho_scan = np.array([resistivity(d) for d in scan])
steps = np.diff(rho_scan)
assert np.all(steps[scan[1:] < D_opt] > 0)
assert np.all(steps[scan[:-1] > D_opt] < 0)

# Faster holes would put the maximum on the n-type side
D_swapped = best_doping(lambda d: resistivity(d, (mu_p, mu_n)))
assert abs(D_swapped / D_opt + 1) < 1e-5

# Gain over intrinsic material, and the far edge of the window of gain
assert abs(rho_num / resistivity(0.0) - gain) < 1e-6
assert abs(resistivity(window_edge) / resistivity(0.0) - 1) < 1e-6

# Midgap traps: same peak resistivity, fewer shallow acceptors needed
traps = 1.0e10
D_trap_formula = D_opt - traps * n_opt / (n_opt + ni)
D_trap = best_doping(lambda d: resistivity(d, traps=traps))
assert abs(D_trap / D_trap_formula - 1) < 1e-5
assert abs(resistivity(D_trap, traps=traps) / rho_max - 1) < 1e-7

# ---------- sizes of neglected effects ----------
neutral_boron = 1 - boron_ionized(EF_num)
degeneracy = abs(n_num * p_num / ni**2 - 1)
assert neutral_boron < 1e-6 and degeneracy < 1e-6


def doped_mobilities(doping):
    """Rough empirical fall of mobility with ionized impurity density."""
    N = abs(doping)
    return (65 + (mu_n - 65) / (1 + (N / 1e17)**0.7),
            45 + (mu_p - 45) / (1 + (N / 2e17)**0.7))


D_mob = best_doping(lambda d: resistivity(d, doped_mobilities(d)))
mobility_effect = abs(D_mob / D_num - 1)
assert mobility_effect < 1e-3

# Temperature: gap extrapolated linearly to 0 K, rough value
gap_extrapolated = 1.2


def ni_ratio(temp):
    return (temp / T)**1.5 * np.exp(-gap_extrapolated / (2 * k_ev)
                                   * (1 / temp - 1 / T))


# Surface charge on one face of a wafer, Poisson-Boltzmann equation
thickness = 0.05
surface_charge = 1.0e10
eps = 11.7 * const.epsilon_0 / 100     # F/cm
K = q / (eps * kT)                     # cm
debye = 1 / np.sqrt(K * (n_opt + p_opt))


def slope(v):
    """|dv/dx| in 1/cm for the reduced potential v = q psi/kT."""
    return np.sqrt(2 * K * (n_opt * (np.expm1(v) - v)
                            + p_opt * (np.expm1(-v) + v)))


v_surface = brentq(lambda v: slope(v) - K * surface_charge, 0.1, 30)
extra_n = quad(lambda v: n_opt * np.expm1(v) / slope(v), 1e-6, v_surface)[0]
extra_p = quad(lambda v: p_opt * np.expm1(-v) / slope(v), 1e-6, v_surface)[0]
assert abs((extra_n - extra_p) / surface_charge - 1) < 1e-5
assert thickness > 10 * debye
bulk_sheet = thickness / rho_max
surface_sheet = q * (mu_n * extra_n + mu_p * extra_p)

# Light: absorbed photons that keep up an excess pair density equal to ni
lifetime = 1.0e-3
photon_flux = ni * thickness / lifetime
rho_light = 1 / (q * ((n_opt + ni) * mu_n + (p_opt + ni) * mu_p))

atoms = 8 / (0.543e-7)**3

print("INPUTS (rough typical silicon values)")
print(f"temperature: {T:.0f} K;  kT: {kT:.5f} eV")
print(f"intrinsic density n_i: {ni:.2e} cm^-3")
print(f"electron, hole mobility: {mu_n:.0f}, {mu_p:.0f} cm^2/Vs")
print(f"band densities of states Nc = Nv: {Nc:.1e} cm^-3")
print(f"gap consistent with these: {gap:.3f} eV")
print(f"dopant level depth: {dopant_depth:.3f} eV")
print("RESULTS FROM THE FORMULAS")
print(f"mobility ratio b: {b:.4f};  sqrt(b): {np.sqrt(b):.4f}")
print(f"holes at maximum: {p_opt:.4e} cm^-3")
print(f"electrons at maximum: {n_opt:.4e} cm^-3")
print(f"net acceptor density D*: {D_opt:.4e} cm^-3")
print(f"maximum resistivity: {rho_max:.4e} ohm cm")
print(f"intrinsic resistivity: {rho_intrinsic:.4e} ohm cm")
print(f"ratio maximum/intrinsic: {gain:.4f}")
print(f"upper edge of window rho > rho_i: {window_edge:.4e} cm^-3")
print(f"Fermi level below intrinsic: {1000 * level_shift:.2f} meV")
print(f"silicon atoms per net acceptor: {atoms / D_opt:.1e}")
print("FULL STATISTICAL MODEL")
print(f"best net doping found: {D_num:.4e} cm^-3")
print(f"resistivity there: {rho_num:.4e} ohm cm")
print(f"electron share of current: {electron_share:.4f}")
print(f"best doping, mobilities swapped: {D_swapped:.4e} cm^-3")
print("net acceptors (cm^-3) -> resistivity (ohm cm)")
for d in (-1e12, -1e11, -1e10, 0.0, 1e10, 1e11, 1e12):
    print(f"  {d:+.0e} -> {resistivity(d):.3e}")
print("NEGLECTED EFFECTS")
print(f"neutral fraction of boron: {neutral_boron:.0e}")
print(f"degeneracy, relative change of np: {degeneracy:.0e}")
print(f"doping-dependent mobility, shift of D*: {mobility_effect:.0e}")
print(f"extrapolated gap for n_i(T): {gap_extrapolated:.1f} eV")
print(f"rise of n_i from 300 to 301 K: {100 * (ni_ratio(301) - 1):.1f} %")
print(f"n_i(310 K)/n_i(300 K): {ni_ratio(310):.2f}")
print(f"D* at 310 K, same b: {D_opt * ni_ratio(310):.2e} cm^-3")
print(f"midgap trap density: {traps:.1e} cm^-3")
print(f"shallow acceptors then needed: {D_trap:.3e} cm^-3")
print(f"wafer thickness: {10 * thickness:.1f} mm")
print(f"Debye length: {1e4 * debye:.1f} um")
print(f"surface charge, one face: {surface_charge:.1e} cm^-2")
print(f"net acceptors per wafer area: {D_opt * thickness:.2e} cm^-2")
print(f"bulk sheet conductance: {bulk_sheet:.2e} S")
print(f"added surface sheet conductance: {surface_sheet:.2e} S")
print(f"surface/bulk conductance: {surface_sheet / bulk_sheet:.1f}")
print(f"carrier lifetime for light estimate: {1000 * lifetime:.1f} ms")
print(f"absorbed photons for excess n_i: {photon_flux:.1e} cm^-2 s^-1")
print(f"resistivity under that light: {rho_light:.2e} ohm cm")
print("done: every assertion held")
```

It prints:

```
INPUTS (rough typical silicon values)
temperature: 300 K;  kT: 0.02585 eV
intrinsic density n_i: 1.00e+10 cm^-3
electron, hole mobility: 1400, 450 cm^2/Vs
band densities of states Nc = Nv: 3.0e+19 cm^-3
gap consistent with these: 1.128 eV
dopant level depth: 0.045 eV
RESULTS FROM THE FORMULAS
mobility ratio b: 3.1111;  sqrt(b): 1.7638
holes at maximum: 1.7638e+10 cm^-3
electrons at maximum: 5.6695e+09 cm^-3
net acceptor density D*: 1.1969e+10 cm^-3
maximum resistivity: 3.9318e+05 ohm cm
intrinsic resistivity: 3.3738e+05 ohm cm
ratio maximum/intrinsic: 1.1654
upper edge of window rho > rho_i: 2.7897e+10 cm^-3
Fermi level below intrinsic: 14.67 meV
silicon atoms per net acceptor: 4.2e+12
FULL STATISTICAL MODEL
best net doping found: 1.1969e+10 cm^-3
resistivity there: 3.9318e+05 ohm cm
electron share of current: 0.5000
best doping, mobilities swapped: -1.1969e+10 cm^-3
net acceptors (cm^-3) -> resistivity (ohm cm)
  -1e+12 -> 4.458e+03
  -1e+11 -> 4.401e+04
  -1e+10 -> 2.454e+05
  +0e+00 -> 3.374e+05
  +1e+10 -> 3.917e+05
  +1e+11 -> 1.333e+05
  +1e+12 -> 1.386e+04
NEGLECTED EFFECTS
neutral fraction of boron: 1e-08
degeneracy, relative change of np: 3e-10
doping-dependent mobility, shift of D*: 2e-05
extrapolated gap for n_i(T): 1.2 eV
rise of n_i from 300 to 301 K: 8.6 %
n_i(310 K)/n_i(300 K): 2.22
D* at 310 K, same b: 2.66e+10 cm^-3
midgap trap density: 1.0e+10 cm^-3
shallow acceptors then needed: 8.351e+09 cm^-3
wafer thickness: 0.5 mm
Debye length: 26.8 um
surface charge, one face: 1.0e+10 cm^-2
net acceptors per wafer area: 5.98e+08 cm^-2
bulk sheet conductance: 1.27e-07 S
added surface sheet conductance: 2.21e-06 S
surface/bulk conductance: 17.4
carrier lifetime for light estimate: 1.0 ms
absorbed photons for excess n_i: 5.0e+11 cm^-2 s^-1
resistivity under that light: 1.82e+05 ohm cm
done: every assertion held
```
